# Surface recombination on a silicon wafer textured with pyramids: a numerical check

```python
# Result under test: pyramids with (111) facets that fully cover a Si(100) wafer
# give S_eff = sqrt(3) * S per projected area, if the local surface recombination
# velocity S is unchanged and diffusion is not limiting.
# Symbols: a = pyramid base, h = pyramid height, D = minority diffusion coefficient,
# W = wafer volume per projected area, tau = lifetime.
# The finite-element part uses a = 1 and D = 1, so velocities are in units of D/a.
from itertools import permutations
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

# ---------- inputs (rough typical values) ----------
S_local = 10.0          # cm/s
base_um = 5.0
wafer_um = 180.0
mobility = 450.0        # cm2/(V s), holes
temperature = 300.0     # K
tau_bulk = 2e-3         # s
donors = 1e15           # cm-3
excess = 1e14           # cm-3
eps_si = 11.7

# ---------- facet geometry from the crystal planes ----------
n100, n111 = np.array([0, 0, 1.0]), np.array([1.0, 1.0, 1.0])
cos_facet = n100 @ n111 / np.linalg.norm(n111)
angle = np.degrees(np.arccos(cos_facet))
slope = np.tan(np.arccos(cos_facet))
factor = np.sqrt(3.0)
height_um = slope * base_um / 2
apex = np.array([0, 0, height_um])
corner = np.array([base_um / 2, base_um / 2, 0])
ridge_um = np.linalg.norm(apex - corner)
assert abs(ridge_um - base_um) < 1e-12   # facets are equilateral


# ---------- area of a random landscape, summed from triangles ----------
def area_ratio(z, step):
    """True area over projected area of a triangulated height map."""
    p, q, r, t = z[:-1, :-1], z[1:, :-1], z[1:, 1:], z[:-1, 1:]
    lower = np.sqrt(1 + ((q - p) / step)**2 + ((r - q) / step)**2)
    upper = np.sqrt(1 + ((r - t) / step)**2 + ((t - p) / step)**2)
    return 0.5 * (lower.mean() + upper.mean())


def extrapolated_area(z, step):
    """Creases cause an error linear in the step; remove it with two grids."""
    fine, coarse = area_ratio(z, step), area_ratio(z[::2, ::2], 2 * step)
    return fine, 2 * fine - coarse


rng = np.random.default_rng(7)
points = 1601
grid = np.linspace(0, 1, points)
step = grid[1] - grid[0]
landscape = np.full((points, points), -np.inf)
for _ in range(60):
    cx, cy, peak = rng.random(), rng.random(), rng.uniform(0.08, 0.14)
    distance = np.maximum(np.abs(grid - cx)[:, None], np.abs(grid - cy)[None, :])
    landscape = np.maximum(landscape, peak - slope * distance)
area_fine, area_full = extrapolated_area(landscape, step)
assert abs(area_full / factor - 1) < 5e-3
floor = np.quantile(landscape, 0.10)
coverage = np.mean(landscape > floor)
_, area_partial = extrapolated_area(np.maximum(landscape, floor), step)
partial_factor = 1 + coverage * (factor - 1)
assert abs(area_partial / partial_factor - 1) < 5e-3


# ---------- three-dimensional linear finite elements ----------
def assemble(n, layers, depth, facet_slope):
    """Quarter of one pyramid on a column of silicon: stiffness, volume mass,
    surface mass and the node numbers of the bottom plane."""
    x = np.linspace(0, 0.5, n + 1)
    X, Y, Z = np.meshgrid(x, x, np.linspace(0, 1, layers + 1), indexing="ij")
    top = facet_slope * (0.5 - np.maximum(X, Y))
    xyz = np.stack([X, Y, -depth + Z * (depth + top)], axis=-1).reshape(-1, 3)
    ids = np.arange(len(xyz)).reshape(X.shape)

    def shifted(o):
        return ids[o[0]:o[0] + n, o[1]:o[1] + n, o[2]:o[2] + layers].ravel()

    tets = []
    for order in permutations(range(3)):
        offset = [0, 0, 0]
        verts = [shifted(offset)]
        for axis in order:
            offset[axis] = 1
            verts.append(shifted(offset))
        tets.append(np.stack(verts, axis=1))
    tets = np.concatenate(tets)
    mat = np.concatenate([np.ones((len(tets), 4, 1)), xyz[tets]], axis=2)
    vol = np.abs(np.linalg.det(mat)) / 6
    grad = np.linalg.inv(mat)[:, 1:, :]
    stiff = vol[:, None, None] * np.einsum("eki,ekj->eij", grad, grad)
    mass = vol[:, None, None] * (np.ones((4, 4)) + np.eye(4)) / 20
    t = ids[:, :, -1]
    p, q, r, s = t[:-1, :-1], t[1:, :-1], t[1:, 1:], t[:-1, 1:]
    tri = np.concatenate([np.stack([v.ravel() for v in f], axis=1)
                          for f in ((p, q, r), (p, s, r))])
    c = xyz[tri]
    area = np.linalg.norm(np.cross(c[:, 1] - c[:, 0], c[:, 2] - c[:, 0]), axis=1) / 2
    surf = area[:, None, None] * (np.ones((3, 3)) + np.eye(3)) / 12

    def gather(elements, local):
        k = elements.shape[1]
        rows = np.repeat(elements, k, axis=1).ravel()
        cols = np.tile(elements, (1, k)).ravel()
        return coo_matrix((local.ravel(), (rows, cols)),
                          shape=(len(xyz), len(xyz))).tocsc()

    return gather(tets, stiff), gather(tets, mass), gather(tri, surf), ids[:, :, 0].ravel()


def factorize(matrix):
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A")


def effective_velocity(parts, s, depth):
    """Density 1 at the bottom; S_eff refers to the base plane of the pyramids."""
    stiff, _, surf, bottom = parts
    system = (stiff + s * surf).tocsr()
    free = np.setdiff1d(np.arange(system.shape[0]), bottom)
    u = np.ones(system.shape[0])
    rhs = -np.asarray(system[free][:, bottom].sum(axis=1)).ravel()
    u[free] = factorize(system[free][:, free]).solve(rhs)
    flux = s * (surf @ u).sum() / 0.25
    return 1 / (1 / flux - depth)


def decay_rate(parts, s):
    """Slowest decay rate with surface recombination only (inverse iteration)."""
    stiff, mass, surf, _ = parts
    system = stiff + s * surf
    solver = factorize(system)
    u = np.ones(system.shape[0])
    for _ in range(6):
        u = solver.solve(mass @ u)
        u /= np.abs(u).max()
    return (u @ (system @ u)) / (u @ (mass @ u))


D = mobility * const.k * temperature / const.e      # cm2/s
a_cm, h_cm, W_cm = base_um * 1e-4, height_um * 1e-4, wafer_um * 1e-4
unit_velocity = D / a_cm
depth = 1.0
coarse_mesh = assemble(8, 16, depth, slope)
fine_mesh = assemble(16, 32, depth, slope)
velocities = [S_local, 1e4, 1e5]
ratios, shifts, estimates = [], [], []
for S in velocities:
    s = S / unit_velocity
    r_fine = effective_velocity(fine_mesh, s, depth) / s
    r_coarse = effective_velocity(coarse_mesh, s, depth) / s
    ratios.append(r_fine)
    shifts.append(abs(r_fine / r_coarse - 1))
    estimates.append(factor / (1 + S * h_cm / (factor * D)))
assert max(shifts) < 0.03
assert abs(ratios[0] / factor - 1) < 1e-3           # sqrt(3) holds in the example
assert ratios[2] < 0.8 * factor                     # and fails at high velocity
s0 = S_local / unit_velocity
extra_path = 1 / (ratios[0] * s0) - 1 / (factor * s0)   # in units of a
assert abs(extra_path * base_um / (height_um / 3) - 1) < 5e-3

# ---------- decay of the whole wafer, both faces alike ----------
S_eff = factor * S_local
half = wafer_um / base_um / 2
rate_unit = D / a_cm**2
textured = assemble(6, 60, half - slope * 0.5 / 3, slope)
planar = assemble(6, 60, half, 0.0)
rate_textured = decay_rate(textured, s0) * rate_unit
rate_planar = decay_rate(planar, s0) * rate_unit


def slab_rate(S):
    x = brentq(lambda y: y * np.tan(y) - S * W_cm / (2 * D), 1e-9, 1.5)
    return 4 * D * x**2 / W_cm**2


assert abs(rate_textured / slab_rate(S_eff) - 1) < 2e-4
assert abs(rate_planar / slab_rate(S_local) - 1) < 2e-4
wafer_correction = S_eff * W_cm / (6 * D)
simple_rate = 2 * S_eff / W_cm
assert abs(rate_textured / (simple_rate * (1 - wafer_correction)) - 1) < 2e-4
tau_flat = 1 / (1 / tau_bulk + 2 * S_local / W_cm)
tau_text = 1 / (1 / tau_bulk + simple_rate)
tau_text_3d = 1 / (1 / tau_bulk + rate_textured)
assert abs(tau_text_3d / tau_text - 1) < 0.01

# ---------- sizes of neglected effects ----------
low_angle = 52.0
orientation_ratio = 3.0
debye_um = 1e6 * np.sqrt(eps_si * const.epsilon_0 * const.k * temperature
                         / (const.e**2 * donors * 1e6))
inradius_um = base_um / (2 * np.sqrt(3))
edge_share = 1 - (1 - debye_um / inradius_um)**2
v_thermal = 100 * np.sqrt(8 * const.k * temperature / (np.pi * const.m_e))
free_path_nm = 3 * D / v_thermal * 1e7

print(f"Input: local velocity S = {S_local:.1f} cm/s")
print(f"Input: pyramid base = {base_um:.1f} um, wafer thickness W = {wafer_um:.0f} um")
print(f"Input: hole mobility = {mobility:.0f} cm2/(V s), T = {temperature:.0f} K")
print(f"Input: bulk lifetime = {tau_bulk*1e3:.1f} ms")
print(f"Input: donors = {donors:.1e} cm-3, excess density = {excess:.1e} cm-3")
print(f"Input: relative permittivity of Si = {eps_si:.1f}")
print(f"Facet angle = {angle:.2f} degrees, slope = {slope:.4f}")
print(f"Pyramid height = {height_um:.3f} um, ridge length = {ridge_um:.3f} um")
print(f"Area factor sqrt(3) = {factor:.4f}")
print(f"Random landscape, area factor: fine grid {area_fine:.4f}, extrapolated {area_full:.4f}")
print(f"Coverage {coverage:.3f}: summed area {area_partial:.4f}, formula {partial_factor:.4f}")
print(f"RESULT effective velocity S_eff = {S_eff:.2f} cm/s = {S_eff/100:.4f} m/s")
print(f"Recombination per facet area = {S_local*excess:.3e} cm-2 s-1")
print(f"Recombination per projected area of one face = {S_eff*excess:.3e} cm-2 s-1")
print(f"Diffusion coefficient D = {D:.2f} cm2/s")
print(f"Diffusion criterion S h/(sqrt(3) D) = {S_local*h_cm/(factor*D):.2e}")
for S, r, e, d in zip(velocities, ratios, estimates, shifts):
    print(f"S = {S:.0e} cm/s: S_eff/S 3D = {r:.4f}, estimate = {e:.4f}, mesh shift = {100*d:.3f} %")
print(f"Extra diffusion path: 3D {extra_path*base_um:.4f} um, h/3 = {height_um/3:.4f} um")
print(f"Surface rate, flat wafer: 2S/W = {2*S_local/W_cm:.1f} 1/s, 3D = {rate_planar:.1f} 1/s")
print(f"Surface rate, textured: 2S_eff/W = {simple_rate:.1f} 1/s, 3D = {rate_textured:.1f} 1/s")
print(f"Wafer diffusion correction S_eff W/(6D) = {100*wafer_correction:.2f} %")
print(f"Lifetime flat = {tau_flat*1e3:.4f} ms, textured = {tau_text*1e3:.4f} ms")
print(f"Lifetime ratio flat/textured = {tau_flat/tau_text:.3f}")
print(f"Textured lifetime with 3D surface rate = {tau_text_3d*1e3:.4f} ms")
print(f"Neglected: coverage {coverage:.2f} gives S_eff = {partial_factor*S_local:.2f} cm/s")
print(f"Neglected: facet angle {low_angle:.0f} degrees gives S_eff = "
      f"{S_local/np.cos(np.radians(low_angle)):.2f} cm/s")
print(f"Neglected: (111) velocity {orientation_ratio:.0f} times larger gives S_eff = "
      f"{orientation_ratio*S_eff:.1f} cm/s")
print(f"Neglected: Debye length = {debye_um:.3f} um, facet share within one Debye length of an edge = {100*edge_share:.1f} %")
print(f"Carrier mean free path (free-electron mass) = {free_path_nm:.0f} nm")
print("PASS")
```

Printed output:

```
Input: local velocity S = 10.0 cm/s
Input: pyramid base = 5.0 um, wafer thickness W = 180 um
Input: hole mobility = 450 cm2/(V s), T = 300 K
Input: bulk lifetime = 2.0 ms
Input: donors = 1.0e+15 cm-3, excess density = 1.0e+14 cm-3
Input: relative permittivity of Si = 11.7
Facet angle = 54.74 degrees, slope = 1.4142
Pyramid height = 3.536 um, ridge length = 5.000 um
Area factor sqrt(3) = 1.7321
Random landscape, area factor: fine grid 1.7276, extrapolated 1.7318
Coverage 0.900: summed area 1.6590, formula 1.6588
RESULT effective velocity S_eff = 17.32 cm/s = 0.1732 m/s
Recombination per facet area = 1.000e+15 cm-2 s-1
Recombination per projected area of one face = 1.732e+15 cm-2 s-1
Diffusion coefficient D = 11.63 cm2/s
Diffusion criterion S h/(sqrt(3) D) = 1.75e-04
S = 1e+01 cm/s: S_eff/S 3D = 1.7317, estimate = 1.7317, mesh shift = 0.000 %
S = 1e+04 cm/s: S_eff/S 3D = 1.4900, estimate = 1.4735, mesh shift = 0.003 %
S = 1e+05 cm/s: S_eff/S 3D = 0.7901, estimate = 0.6288, mesh shift = 0.342 %
Extra diffusion path: 3D 1.1784 um, h/3 = 1.1785 um
Surface rate, flat wafer: 2S/W = 1111.1 1/s, 3D = 1108.3 1/s
Surface rate, textured: 2S_eff/W = 1924.5 1/s, 3D = 1915.9 1/s
Wafer diffusion correction S_eff W/(6D) = 0.45 %
Lifetime flat = 0.6207 ms, textured = 0.4125 ms
Lifetime ratio flat/textured = 1.505
Textured lifetime with 3D surface rate = 0.4139 ms
Neglected: coverage 0.90 gives S_eff = 16.59 cm/s
Neglected: facet angle 52 degrees gives S_eff = 16.24 cm/s
Neglected: (111) velocity 3 times larger gives S_eff = 52.0 cm/s
Neglected: Debye length = 0.129 um, facet share within one Debye length of an edge = 17.1 %
Carrier mean free path (free-electron mass) = 32 nm
PASS
```
